**Transmission through an abrupt step and a linear oxide barrier**

For a thick barrier the program tests $T\simeq\frac{4ab}{a^2+b^2}e^{-2\zeta}$, where $a$ is the wavenumber divided by the mass in silicon, $b$ is the interface decay constant divided by the mass in oxide, and $\zeta$ is the decay constant integrated over the barrier. It integrates the Schrödinger equation from an outgoing plane wave and asserts agreement with the closed Airy expression and, within the expected asymptotic error, with the prefactor. It also asserts the first correction in $1/\zeta$, current conservation when $\psi'/m$ is matched, and its failure when $\psi'$ alone is matched. Further assertions cover the bound $T\le1$ on a sample of parameters, the maximum prefactor of 2 at $a=b$, and a prefactor near 1 for a smooth step. For rough Si/SiO2 values at 8 MV/cm the output shows a prefactor of 0.69 and $T=9.47\times10^{-13}$, which is 1.4% above the leading formula. The last part of the output sizes neglected effects; the image force, oxide dispersion and surface quantization each change $T$ by a factor of roughly 7 to 17.

## Numerical verification

```python
"""Transmission of an electron through an abrupt step and a linear oxide barrier.

Result under test, for a thick barrier:
    T = 4 a b / (a^2 + b^2) * exp(-2 zeta)
a = k / m_s         : wavenumber over mass in silicon
b = kappa / m_o     : decay constant at the interface over mass in oxide
zeta                : integral of the decay constant from interface to exit point
E, Phi, H = Phi - E : electron energy, step height, barrier seen by the electron
F                   : force on the electron in the oxide (eV/nm; 1 eV/nm = 10 MV/cm)
Energies are in eV, lengths in nm, masses in free-electron masses.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

# hbar^2 / (2 m_e) in eV nm^2, and e^2 / (4 pi eps0) in eV nm
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e9


def wavenumber(energy, mass):
    return math.sqrt(mass * energy / KIN)


def ratios(E, H, m_s, m_o):
    return wavenumber(E, m_s) / m_s, wavenumber(H, m_o) / m_o


def zeta_formula(H, F, m_o):
    return 2 / 3 * math.sqrt(m_o / KIN) * H**1.5 / F


def prefactor(E, H, m_s, m_o):
    a, b = ratios(E, H, m_s, m_o)
    return 4 * a * b / (a * a + b * b)


def leading_T(E, H, F, m_s, m_o):
    return prefactor(E, H, m_s, m_o) * math.exp(-2 * zeta_formula(H, F, m_o))


def airy_T(E, H, F, m_s, m_o):
    """Closed Airy-function transmission for an endless linear oxide band."""
    length = (KIN / (m_o * F)) ** (1 / 3)
    ai, aip, bi, bip = airy(H / (F * length))
    lam = ratios(E, H, m_s, m_o)[0] * m_o * length
    return 4 / (2 + math.pi * lam * (ai**2 + bi**2)
                + math.pi / lam * (aip**2 + bip**2))


def first_correction(E, H, F, m_s, m_o):
    a, b = ratios(E, H, m_s, m_o)
    return (7*b*b - 5*a*a) / (36 * zeta_formula(H, F, m_o) * (a*a + b*b))


FLATTEN = 5.0  # nm, length over which the distant oxide band is levelled


def oxide_band(Phi, E, F):
    """Linear band through the barrier, gently levelled far behind the exit."""
    bend = (Phi - E) / F + 4.0

    def band(x):
        if x < bend:
            return Phi - F * x
        return Phi - F * (bend + FLATTEN * math.tanh((x - bend) / FLATTEN))
    return band, bend + 8 * FLATTEN


def integrate_wave(band, E, m_left, m_o, x_left, x_right, slope_factor=None):
    """Integrate from an outgoing plane wave back to x_left; return T and R.

    slope_factor multiplies psi' on crossing into the left region; the default
    m_left/m_o makes psi'/m continuous. The left region has zero potential.
    """
    k_right = wavenumber(E - band(x_right), m_o)
    sol = solve_ivp(
        lambda x, y: np.array([y[1], m_o / KIN * (band(x) - E) * y[0]]),
        (x_right, x_left), np.array([1.0 + 0j, 1j * k_right]),
        method="DOP853", rtol=1e-9, atol=1e-9)
    assert sol.success
    psi, slope = sol.y[:, -1]
    slope = slope * (m_left / m_o if slope_factor is None else slope_factor)
    k_left = wavenumber(E, m_left)
    incident = (psi + slope / (1j * k_left)) / 2
    reflected = (psi - slope / (1j * k_left)) / 2
    T = (k_right / m_o) / (k_left / m_left) / abs(incident)**2
    return T, abs(reflected / incident)**2


# Example inputs: rough typical values for Si(100)/SiO2
Phi, E, m_s, m_o = 3.1, 0.2, 0.916, 0.42
field_MV, thickness = 8.0, 8.0
F = field_MV / 10
H = Phi - E
model = (E, H, F, m_s, m_o)

# Wronskian of the Airy functions, which carries the flux
for z in (-6.0, -1.0, 0.5, 4.0):
    ai, aip, bi, bip = airy(z)
    assert abs(math.pi * (ai * bip - aip * bi) - 1) < 1e-10

# Action: direct integral of the decay constant against the closed form
exit_point = H / F
action = 2 * quad(lambda x: math.sqrt(m_o * max(H - F * x, 0) / KIN),
                  0, exit_point)[0]
assert abs(action / (2 * zeta_formula(H, F, m_o)) - 1) < 1e-6

# Direct integration against the Airy result and the asymptotic prefactor.
# 2e-4 allows for the weak reflection where the distant band is levelled.
cases = [(E, Phi, F, m_s, m_o), (1.5, 3.1, 0.8, 0.19, 0.42),
         (1.0, 3.1, 1.2, 0.916, 0.5), (1.2, 3.1, 0.8, 0.3, 0.42)]
worst = 0.0
ode_example = None
for e, phi, f, ms, mo in cases:
    band, far = oxide_band(phi, e, f)
    T_ode, _ = integrate_wave(band, e, ms, mo, 0.0, far)
    if ode_example is None:
        ode_example = T_ode
    deviation = abs(T_ode / airy_T(e, phi - e, f, ms, mo) - 1)
    worst = max(worst, deviation)
    assert deviation < 2e-4
    zeta = zeta_formula(phi - e, f, mo)
    measured = T_ode * math.exp(2 * zeta)
    allowed = 7 / (36 * zeta) + 0.2 / zeta**2 + 2e-4
    assert abs(measured / prefactor(e, phi - e, ms, mo) - 1) < allowed

# First correction to the asymptotic law, with a remainder of order zeta^-2
for e, ms in ((0.2, 0.916), (1.5, 0.19), (2.0, 0.19)):
    for f in (0.4, 0.8):
        args = (e, Phi - e, f, ms, m_o)
        zeta = zeta_formula(Phi - e, f, m_o)
        remainder = airy_T(*args) / leading_T(*args) - 1 - first_correction(*args)
        assert abs(remainder) < 0.2 / zeta**2

# Current conservation on a low barrier, where T is large
band, far = oxide_band(1.3, 1.0, F)
T_low, R_low = integrate_wave(band, 1.0, m_s, m_o, 0.0, far)
T_bad, R_bad = integrate_wave(band, 1.0, m_s, m_o, 0.0, far, slope_factor=1.0)
assert abs(T_low + R_low - 1) < 1e-5
assert abs(T_low / airy_T(1.0, 0.3, F, m_s, m_o) - 1) < 2e-4
assert abs(T_bad + R_bad - 1) > 0.1

# Exact transmission stays below one; the prefactor peaks at two where a = b
scan = [airy_T(e, h, f, ms, m_o) for e in (0.05, 0.5, 2.0)
        for h in (0.01, 0.2, 1.0) for f in (0.2, 1.0, 5.0) for ms in (0.19, 0.916)]
assert max(scan) <= 1
energies = np.linspace(0.01, 3.09, 3081)
factors = [prefactor(e, Phi - e, m_s, m_o) for e in energies]
best = energies[int(np.argmax(factors))]
a_best, b_best = ratios(best, Phi - best, m_s, m_o)
assert abs(max(factors) - 2) < 1e-4 and abs(a_best / b_best - 1) < 0.01

# A smooth step of equal mass: prefactor near one instead of the abrupt value.
# 0.15 allows for the next semiclassical order, which falls as 1/width.
smooth_E, smooth_F, width = 1.0, 0.3, 0.6
ramp, far = oxide_band(Phi, smooth_E, smooth_F)


def smooth_band(x):
    return ramp(x) / (1 + math.exp(-x / width))


T_smooth, _ = integrate_wave(smooth_band, smooth_E, m_o, m_o, -15.0, far)
left = brentq(lambda x: smooth_band(x) - smooth_E, -6, 2)
right = brentq(lambda x: smooth_band(x) - smooth_E, 2, 10)
smooth_action = 2 * quad(
    lambda x: math.sqrt(m_o * max(smooth_band(x) - smooth_E, 0) / KIN),
    left, right, limit=200)[0]
smooth_factor = T_smooth * math.exp(smooth_action)
abrupt_factor = prefactor(smooth_E, Phi - smooth_E, m_o, m_o)
assert abs(smooth_factor - 1) < 0.15
assert abrupt_factor > 1.7

# ---- Sizes of neglected effects, as factors on T ----
T0 = airy_T(*model)

# Classical image force of the silicon, fast (optical) oxide permittivity
eps_si, eps_fast, eps_static = 11.7, 2.1, 3.9
image = COULOMB / (4 * eps_fast) * (eps_si - eps_fast) / (eps_si + eps_fast)
root = math.sqrt(H * H - 4 * F * image)
x1, x2 = (H - root) / (2 * F), (H + root) / (2 * F)
image_action = 2 * quad(
    lambda x: math.sqrt(m_o * max(H - F * x - image / x, 0) / KIN),
    x1, x2, limit=200)[0]
image_gain = math.exp(action - image_action)

# Two-band dispersion in the oxide gap
gap = 9.0
franz_action = 2 * quad(
    lambda x: math.sqrt(m_o / KIN * max(H - F*x, 0) * (1 - (H - F*x) / gap)),
    0, exit_point)[0]
franz_gain = math.exp(action - franz_action)

# Lowest level of the unscreened triangular well at the silicon surface
F_si = F * eps_static / eps_si
E_well = -ai_zeros(1)[0][0] * (KIN / m_s * F_si**2) ** (1 / 3)
well_gain = airy_T(E_well, Phi - E_well, F, m_s, m_o) / T0

# Reflection at a metal gate (free mass)
gate_depth = 15.0  # eV from metal band bottom to oxide band edge, rough for Al


def gate_T(d):
    length = (KIN / (m_o * F)) ** (1 / 3)
    k_gate = wavenumber(F * d - H + gate_depth, 1.0)
    ai, aip, bi, bip = airy((exit_point - d) / length)
    matrix = np.array([[ai, bi], [-aip / length, -bip / length]], dtype=complex)
    coeff = np.linalg.solve(matrix, np.array([1.0, 1j * k_gate * m_o]))
    ai, aip, bi, bip = airy(exit_point / length)
    psi = coeff[0] * ai + coeff[1] * bi
    slope = -(coeff[0] * aip + coeff[1] * bip) / length
    k = wavenumber(E, m_s)
    incident = (psi + slope * m_s / m_o / (1j * k)) / 2
    return k_gate / (k / m_s) / abs(incident)**2


gate_ratio = [gate_T(d) / T0
              for d in np.linspace(thickness - 0.3, thickness + 0.3, 241)]
# Extremes are nearly reciprocal; gate speed drifts a little over the sweep
assert abs(max(gate_ratio) * min(gate_ratio) - 1) < 0.15

# Thermal energy in normal and parallel motion
temperature = 300.0
kT = const.k * temperature / const.e
normal_gain = airy_T(E + kT, H - kT, F, m_s, m_o) / T0
m_parallel = 0.19
parallel_gain = airy_T(E, H - kT * (1 - m_parallel / m_o), F, m_s, m_o) / T0

# Light normal mass, and trapped electrons in mid-oxide at fixed voltage
light_factor = prefactor(E, H, 0.19, m_o)
trapped = 1e12  # per cm^2
field_drop = (trapped * 1e4 * const.e / (eps_static * const.epsilon_0)) / 2 * 1e-9
assert H / (F - field_drop) < thickness / 2  # exit point lies before the sheet
trap_gain = airy_T(E, H, F - field_drop, m_s, m_o) / T0
breakdown_MV = 12.0  # rough upper field for thin good oxide

# ---- Output ----
a, b = ratios(E, H, m_s, m_o)
print("INPUTS (rough typical Si/SiO2 values)")
print(f"step height Phi = {Phi:.2f} eV, energy E = {E:.2f} eV")
print(f"masses: silicon {m_s:.3f}, oxide {m_o:.3f} m0")
print(f"oxide field = {field_MV:.1f} MV/cm, thickness = {thickness:.1f} nm")
print(f"oxide voltage = {F * thickness:.2f} V")
print("EXAMPLE")
print(f"barrier H = {H:.2f} eV, exit point = {exit_point:.3f} nm")
print(f"Airy length l = {(KIN / (m_o * F)) ** (1/3):.4f} nm")
print(f"z0 = {exit_point / (KIN / (m_o * F)) ** (1/3):.3f}")
print(f"k = {wavenumber(E, m_s):.4f} 1/nm, kappa = {wavenumber(H, m_o):.4f} 1/nm")
print(f"a = {a:.4f}, b = {b:.4f} 1/(nm m0), a/b = {a / b:.4f}")
print(f"prefactor 4ab/(a^2+b^2) = {prefactor(E, H, m_s, m_o):.4f}")
print(f"exponent 2 zeta = {action:.3f}, exp(-2 zeta) = {math.exp(-action):.4e}")
print(f"T leading = {leading_T(*model):.4e}")
print(f"T exact Airy = {T0:.4e}")
print(f"T direct integration = {ode_example:.4e}")
print(f"exact/leading - 1 = {100 * (T0 / leading_T(*model) - 1):.3f} %")
print(f"first correction = {100 * first_correction(*model):.3f} %")
print("FIELD SWEEP: MV/cm, T leading, T exact, exact/leading")
for sweep in (6.0, 8.0, 10.0, 12.0):
    args = (E, H, sweep / 10, m_s, m_o)
    print(f"{sweep:5.1f}  {leading_T(*args):.3e}  {airy_T(*args):.3e}"
          f"  {airy_T(*args) / leading_T(*args):.4f}")
print("CHECKS")
print(f"worst Airy vs integration deviation = {worst:.1e}")
print(f"low barrier 0.3 eV, E = 1 eV: T = {T_low:.4f}, T+R = {T_low + R_low:.6f}")
print(f"same, psi' matched without mass: T+R = {T_bad + R_bad:.4f}")
print(f"largest prefactor = {max(factors):.4f} at E = {best:.3f} eV")
print(f"smooth step: E = {smooth_E:.1f} eV, field = {10 * smooth_F:.1f} MV/cm")
print(f"smooth step: width = {width:.1f} nm, both masses = {m_o:.2f} m0")
print(f"prefactor: smooth {smooth_factor:.3f}, abrupt {abrupt_factor:.3f}")
print("NEGLECTED EFFECTS (factor on T)")
print(f"image force (permittivities {eps_si}, {eps_fast}): {image_gain:.2f}")
print(f"two-band oxide, gap {gap:.1f} eV, same mass: {franz_gain:.2f}")
print(f"unscreened surface level {E_well:.3f} eV: {well_gain:.2f}")
print(f"metal gate, band depth {gate_depth:.0f} eV:"
      f" {min(gate_ratio):.2f} to {max(gate_ratio):.2f}")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"one kT more normal energy: {normal_gain:.3f}")
print(f"one kT parallel energy, mass {m_parallel}: {parallel_gain:.3f}")
print(f"prefactor for normal mass 0.19 m0 = {light_factor:.3f}")
print(f"trapped electrons {trapped:.0e} /cm2 in mid-oxide:")
print(f"  field drop = {10 * field_drop:.3f} MV/cm, factor {trap_gain:.3f}")
print(f"field / rough breakdown field ({breakdown_MV:.0f} MV/cm)"
      f" = {field_MV / breakdown_MV:.2f}")
print("verified")
```

It prints:

```
INPUTS (rough typical Si/SiO2 values)
step height Phi = 3.10 eV, energy E = 0.20 eV
masses: silicon 0.916, oxide 0.420 m0
oxide field = 8.0 MV/cm, thickness = 8.0 nm
oxide voltage = 6.40 V
EXAMPLE
barrier H = 2.90 eV, exit point = 3.625 nm
Airy length l = 0.4840 nm
z0 = 7.489
k = 2.1928 1/nm, kappa = 5.6541 1/nm
a = 2.3939, b = 13.4621 1/(nm m0), a/b = 0.1778
prefactor 4ab/(a^2+b^2) = 0.6895
exponent 2 zeta = 27.328, exp(-2 zeta) = 1.3539e-12
T leading = 9.3348e-13
T exact Airy = 9.4664e-13
T direct integration = 9.4664e-13
exact/leading - 1 = 1.410 %
first correction = 1.348 %
FIELD SWEEP: MV/cm, T leading, T exact, exact/leading
  6.0  1.033e-16  1.043e-16  1.0105
  8.0  9.335e-13  9.466e-13  1.0141
 10.0  2.207e-10  2.246e-10  1.0178
 12.0  8.438e-09  8.621e-09  1.0217
CHECKS
worst Airy vs integration deviation = 5.9e-06
low barrier 0.3 eV, E = 1 eV: T = 0.5519, T+R = 1.000000
same, psi' matched without mass: T+R = 1.4389
largest prefactor = 2.0000 at E = 2.125 eV
smooth step: E = 1.0 eV, field = 3.0 MV/cm
smooth step: width = 0.6 nm, both masses = 0.42 m0
prefactor: smooth 1.056, abrupt 1.870
NEGLECTED EFFECTS (factor on T)
image force (permittivities 11.7, 2.1): 6.84
two-band oxide, gap 9.0 eV, same mass: 16.72
unscreened surface level 0.336 eV: 8.63
metal gate, band depth 15 eV: 0.65 to 1.49
kT at 300 K = 0.0259 eV
one kT more normal energy: 1.531
one kT parallel energy, mass 0.19: 1.224
prefactor for normal mass 0.19 m0 = 1.355
trapped electrons 1e+12 /cm2 in mid-oxide:
  field drop = 0.232 MV/cm, factor 0.442
field / rough breakdown field (12 MV/cm) = 0.67
verified
```
